# Off-shell two-phonon scattering below the LO emission threshold: test program

```python
"""
Result under test: for a Froehlich electron below the LO emission threshold, the
two-phonon cut of the two-loop self-energy (one phonon absorbed, one emitted) is
  rate = alpha^2 N (N+1) omega (V + R + X),
V: virtual emission first, R: absorption first (finite part of a double pole),
X: interference. The sequential on-shell event is absent from this rate and is
already contained in the one-phonon Boltzmann equation.
Units inside: hbar = 2m = omega = 1, so electron energy = k^2.
N: phonon occupation; alpha: Froehlich constant; p: intermediate momentum.
Transport rates carry the weight 1 - cos(scattering angle).
"""
import numpy as np
from scipy import constants as sc
from scipy.stats import qmc


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


def log_pair(p, k):
    """Angular integrals of the 1/q^2 coupling: isotropic and cosine-weighted."""
    L = 0.5 * np.log(((p + k) / (p - k)) ** 2)
    return L, (p * p + k * k) / (2 * p * k) * L - 1


def shape(p, k, transport):
    L, M = log_pair(p, k)
    return L * L - M * M if transport else L * L


def momentum_grid(k, n):
    """Nodes on (0, infinity), clustered at p = k, with a break at the resonance."""
    a = np.sqrt(1 + k * k)
    t, w = unit_gauss(n)
    p = np.concatenate([k * (1 - t**3), k + (a - k) * t**3, a / t])
    wp = np.concatenate([3 * k * t**2 * w, 3 * (a - k) * t**2 * w, a * w / t**2])
    return p, wp, a


def finite_part(func, k, n=200):
    """Hadamard finite part of the integral of func(p)/(1+k^2-p^2)^2."""
    p, w, a = momentum_grid(k, n)
    D = a * a - p * p
    f0 = func(a)
    slope = np.imag(func(a + 1e-20j)) / 1e-20 / (2 * a)
    return np.sum(w * (func(p) - f0 + slope * D) / D**2)


def emit_first(k, transport, n=200):
    p, w, _ = momentum_grid(k, n)
    return np.sum(w * shape(p, k, transport) / (p * p + 1 - k * k) ** 2) / (np.pi * k)


def absorb_first(k, transport, width=0.0, n=200):
    if width == 0:
        return finite_part(lambda p: shape(p, k, transport), k, n) / (np.pi * k)
    p, w, a = momentum_grid(k, n)
    D = a * a - p * p
    return np.sum(w * shape(p, k, transport) / (D**2 + width**2)) / (np.pi * k)


def interference(k, transport, width=0.0, n=100, m=40):
    p, w, a = momentum_grid(k, n)
    y, v = unit_gauss(m)

    def angular(pp):
        span = 2 * log_pair(pp, k)[0]
        u = np.log((pp - k) ** 2)[:, None] + span[:, None] * y
        mu = (pp[:, None] ** 2 + k * k - np.exp(u)) / (2 * pp[:, None] * k)
        m1, m2, P = mu[:, :, None], mu[:, None, :], pp[:, None, None]
        A = 1 + P * P + k * k + 2 * k * k * m1 * m2 - 2 * P * k * (m1 + m2)
        root = np.sqrt(A * A - 4 * k**4 * (1 - m1**2) * (1 - m2**2))
        if transport:
            val = (1 - m1 * m2 + A / (2 * k * k)) / root - 1 / (2 * k * k)
        else:
            val = 1 / root
        return np.einsum('pij,i,j->p', val, v, v) * span**2

    D = a * a - p * p
    S = angular(p)
    if width == 0:
        total = np.sum(w * (S - angular(np.array([a]))[0]) / D)
    else:
        total = np.sum(w * S * D / (D**2 + width**2))
    return -total / (2 * np.pi * k)


def off_shell(k, transport):
    return (emit_first(k, transport), absorb_first(k, transport),
            interference(k, transport))


def absorption_rate(k):
    """One-phonon absorption rate divided by alpha N."""
    return log_pair(np.sqrt(1 + k * k), k)[0] / k


def sequential_relaxation(k):
    """Momentum relaxation by real absorption then emission, over alpha N."""
    L, M = log_pair(np.sqrt(1 + k * k), k)
    return (L * L - M * M) / (L * k)


def ladder(x, N, alpha, extra=0.0, link=1.0, rungs=14):
    """One-phonon Boltzmann equation on energies x, x+1, ...; returns k and F."""
    k = np.sqrt(x + np.arange(rungs))
    mat = np.zeros((rungs, rungs))
    for i in range(rungs - 1):
        L, M = log_pair(k[i + 1], k[i])
        s = alpha * (link if i == 0 else 1.0)
        mat[i, i] += s * N * L / k[i]
        mat[i, i + 1] -= s * N * M / k[i]
        mat[i + 1, i + 1] += s * (N + 1) * L / k[i + 1]
        mat[i + 1, i] -= s * (N + 1) * M / k[i + 1]
    mat[0, 0] += extra
    return k, np.linalg.solve(mat, 2 * k)


def mobilities(theta, alpha, n, corrections=True):
    """Mobility in e/(m omega): one-phonon, plus off-shell, plus cloud depletion."""
    N = 1 / np.expm1(1 / theta)
    t, w = unit_gauss(n)
    xs = np.sin(np.pi * t / 2) ** 2
    wx = w * np.pi * np.sin(np.pi * t / 2) * np.cos(np.pi * t / 2)
    num, den = np.zeros(3), 0.0
    for x, wi in zip(xs, wx):
        extra, cloud = 0.0, 0.0
        if corrections:
            extra = alpha**2 * N * (N + 1) * sum(off_shell(np.sqrt(x), True))
            cloud = alpha * (N + 1) / (2 * np.sqrt(1 - x))
        z = 1 / (1 + cloud)
        for j, (e, s) in enumerate([(0.0, 1.0), (extra, 1.0), (extra * z, z)]):
            k, F = ladder(x, N, alpha, e, s)
            boltz = wi * k * np.exp(-k * k / theta)
            num[j] += np.sum(boltz * 2 * k * F)
        den += np.sum(boltz)
    return num / den / 3 / (2 * theta)


# ---- Two-loop self-energy against explicit thermal sums in Fock space ----
nmax, g, Nt = 14, 0.3, 0.2
eps = np.array([0.0, 0.3, 0.75])
low, one = np.diag(np.sqrt(np.arange(1, nmax)), 1), np.eye(nmax)
b1, b2 = np.kron(low, one), np.kron(one, low)
shift = np.roll(np.eye(3), 1, axis=0)
Vmat = g * (np.kron(shift, b1 + b2.T) + np.kron(shift.T, b2 + b1.T))
quanta = np.add.outer(np.arange(nmax), np.arange(nmax)).ravel()
energy = np.add.outer(eps, quanta).ravel()
start = np.array([i * nmax + j for i in range(nmax - 2) for j in range(nmax - 2)])
ratio = Nt / (Nt + 1)
prob = (1 - ratio) ** 2 * ratio ** quanta[start]
V1 = Vmat[:, start]


def fock_sigma4(z):
    G = 1 / (z + quanta[start][None, :] - energy[:, None])
    half = Vmat @ (G * V1)
    fourth = np.sum(prob * np.sum(half * G * half, axis=0))
    second = np.sum(prob * np.sum(V1 * G * V1, axis=0))
    return fourth - second**2 / (z - eps[0])


def diagram_sigma4(z):
    total = 0
    occ = {1: Nt + 1, -1: Nt}
    for q in (1, 2):
        for r in (1, 2):
            for s in (1, -1):
                for u in (1, -1):
                    G1 = 1 / (z - s - eps[q])
                    G2 = 1 / (z - s - u - eps[(q + r) % 3])
                    G3 = 1 / (z - u - eps[r])
                    total += occ[s] * occ[u] * g**4 * G1 * G2 * (G1 + G3)
    return total


zt = 0.4 + 0.5j
assert abs(fock_sigma4(zt) / diagram_sigma4(zt) - 1) < 1e-6
circle = 0.2 * np.exp(2j * np.pi * np.arange(40) / 40)
residue = np.mean([fock_sigma4(eps[2] + c) * c for c in circle])
amplitude = 1 / (eps[2] + 1 - eps[1]) + 1 / (eps[2] - 1 - eps[1])
golden = Nt * (Nt + 1) * g**4 * amplitude**2
assert abs(residue / golden - 1) < 1e-5

# ---- One-phonon rate from the energy derivative of a direct volume integral ----
k0 = np.sqrt(0.5)
mu_n, mu_w = np.polynomial.legendre.leggauss(60)


def reach(W):
    return np.sum(mu_w * np.sqrt(W - k0**2 + (k0 * mu_n) ** 2))


h = 1e-4
direct = 2 * (reach(k0**2 + 1 + h) - reach(k0**2 + 1 - h)) / (2 * h)
assert abs(direct / absorption_rate(k0) - 1) < 1e-6

# ---- Reduced integrals against four-dimensional quasi-random integration ----
width = 0.4
c4 = qmc.Sobol(4, seed=1).random_base2(18)
cth, mu, phi = 2 * c4[:, 0] - 1, 2 * c4[:, 1] - 1, 2 * np.pi * c4[:, 2]
tq = np.clip(c4[:, 3], 1e-9, 1 - 1e-9)
q = tq / (1 - tq)
sn = np.sqrt(1 - mu**2)
qv = q[:, None] * np.stack([sn * np.cos(phi), sn * np.sin(phi), mu], axis=1)
ki = np.array([0, 0, k0])
kf = k0 * np.stack([np.sqrt(1 - cth**2), 0 * cth, cth], axis=1)
pv = ki + qv
D1 = 1 + k0**2 - np.sum(pv**2, axis=1)
D2 = k0**2 - 1 - np.sum((ki + kf - pv) ** 2, axis=1)
square = np.abs(1 / (D1 + 1j * width) + 1 / D2) ** 2
both = q**2 + np.sum((pv - kf) ** 2, axis=1)
brute = 8 * k0 / np.pi * np.mean((1 - cth) * square / both / (1 - tq) ** 2)
reduced = (emit_first(k0, True) + absorb_first(k0, True, width)
           + interference(k0, True, width))
assert abs(brute / reduced - 1) < 0.01, (brute, reduced)

# ---- A finite lifetime gives the sequential term plus the finite part ----
ares = np.sqrt(1 + k0**2)


def lifetime_rest(gam):
    peak = shape(ares, k0, False) / (2 * ares) * np.pi / gam / (np.pi * k0)
    return absorb_first(k0, False, gam, 500) - peak


rest = 2 * lifetime_rest(0.005) - lifetime_rest(0.01)
assert abs(rest - absorb_first(k0, False)) < 0.01

# ---- The one-phonon Boltzmann equation already holds the sequential term ----
for x in (0.2, 0.5, 0.9):
    kk, F = ladder(x, 1e-6, 0.07)
    boltz_rate = 2 * kk[0] / F[0] / (0.07 * 1e-6)
    am = np.sqrt(1 + x)
    decay = log_pair(am, kk[0])[0] / am
    delta_term = shape(am, kk[0], True) / (am * kk[0]) / decay
    assert abs(boltz_rate / delta_term - 1) < 1e-4

# ---- Weight of the virtual phonon cloud ----
for x in (0.3, 0.8):
    k = np.sqrt(x)
    p, w, _ = momentum_grid(k, 200)
    cloud_sum = np.sum(w * p * log_pair(p, k)[0] / (p * p + 1 - x) ** 2) / (np.pi * k)
    assert abs(cloud_sum * 2 * np.sqrt(1 - x) - 1) < 1e-5
    assert abs(finite_part(lambda s: s * log_pair(s, k)[0], k)) < 1e-4

# ---- Limits at low energy and at threshold ----
low_limit = sum(off_shell(0.05, False)) / 0.05
assert abs(low_limit + 1) < 0.03, low_limit
ka, kb = np.sqrt(1 - 1e-4), np.sqrt(1 - 4e-4)
growth = (emit_first(ka, False, 400) - emit_first(kb, False, 400)) / 50
assert abs(growth - 1) < 0.01, growth
near, far = off_shell(np.sqrt(0.99), False), off_shell(np.sqrt(0.96), False)
assert abs(near[1] + near[2] - far[1] - far[2]) < 0.2 * (near[0] - far[0])
kt = np.sqrt(1 - 1e-3)
gain = sum(off_shell(kt, True)) / sequential_relaxation(kt)
loss = 1 / (2 * np.sqrt(1e-3))
assert gain > loss

# ---- Low-temperature mobility: relaxation rate 2 alpha N omega ----
cold = mobilities(0.02, 0.07, 24, corrections=False)[0]
cold_law = np.expm1(1 / 0.02) / (2 * 0.07)
assert abs(cold / cold_law - 1) < 0.06

# ---- Worked example: rough parameters typical of GaAs ----
mass, ELO, einf, e0, T = 0.067, 0.036, 10.9, 12.9, 300.0
me = mass * sc.m_e
omega = ELO * sc.e / sc.hbar
alpha = (1 / einf - 1 / e0) * np.sqrt(
    sc.value('Rydberg constant times hc in eV') * mass / ELO)
kT = sc.k * T
theta = kT / (ELO * sc.e)
N = 1 / np.expm1(1 / theta)
ps = omega * 1e-12
print(f"mass {mass} m_e; LO energy {ELO*1e3:.1f} meV; T {T:.0f} K")
print(f"dielectric constants: high-freq {einf}, static {e0}")
print(f"Froehlich alpha = {alpha:.4f}; occupation N = {N:.4f}")
print(f"LO angular frequency = {ps:.2f} rad/ps; kT = {kT/sc.e*1e3:.2f} meV")
print("Total rates in 1/ps (1ph = one-phonon absorption):")
print("E(meV)   1ph      V       R       X     V+R+X")
unit2 = alpha**2 * N * (N + 1) * ps
table = []
for x in (0.1, 0.3, 0.5, 0.7, 0.9, 0.95):
    k = np.sqrt(x)
    v, r, xx = (unit2 * a for a in off_shell(k, False))
    one_ph = alpha * N * ps * absorption_rate(k)
    print(f"{x*ELO*1e3:5.1f} {one_ph:7.3f} {v:7.3f} {r:7.3f} {xx:7.3f} {v+r+xx:7.3f}")
    seq = alpha * N * ps * sequential_relaxation(k)
    off = unit2 * sum(off_shell(k, True))
    table.append((x, seq, off, off / seq, alpha * (N + 1) / (2 * np.sqrt(1 - x))))
print("Momentum relaxation in 1/ps; w = cloud weight:")
print("E(meV)  sequential  off-shell  ratio(%)  w(%)")
for x, seq, off, rat, cl in table:
    print(f"{x*ELO*1e3:5.1f} {seq:10.3f} {off:10.3f} {100*rat:9.2f} {100*cl:7.2f}")
assert table[4][3] > 0.05 and table[5][3] > table[2][3]

scale = sc.e / (me * omega) * 1e4
mob = mobilities(theta, alpha, 24) * scale
coarse = mobilities(theta, alpha, 16) * scale
assert np.all(np.abs(coarse / mob - 1) < 0.01), (coarse, mob)
print(f"mobility, one-phonon only = {mob[0]:.0f} cm2/Vs")
print(f"  plus off-shell channel = {mob[1]:.0f} cm2/Vs ({100*(mob[1]/mob[0]-1):+.2f} %)")
print(f"  plus cloud depletion = {mob[2]:.0f} cm2/Vs ({100*(mob[2]/mob[0]-1):+.2f} %)")

print(f"low-energy limit (V+R+X)/k at k=0.05: {low_limit:.4f}")
print(f"threshold growth coefficient of V: {growth:.4f}")
print(f"4D integral / reduced integrals: {brute/reduced:.4f}")

# ---- Rough measures of neglected effects, E = 0.9 LO energy where E enters ----
x = 0.9
k = np.sqrt(x)
K2 = np.sqrt(x + 2)
double = alpha**2 * N**2 / (np.pi * k) * finite_part(
    lambda s: log_pair(s, k)[0] * log_pair(s, K2)[0], k)
Xi, cl, gap, dens = 7.0, 1.4e11, 1.42, 1e22
acoustic = (np.sqrt(2) * me**1.5 * (Xi * sc.e) ** 2 * kT * np.sqrt(x * ELO * sc.e)
            / (np.pi * sc.hbar**4 * cl)) * 1e-12
nonpar = (1 - mass) ** 2 / gap * x * ELO
Nc = 2 * (me * kT / (2 * np.pi * sc.hbar**2)) ** 1.5
plasma = np.sqrt(dens * sc.e**2 / (einf * sc.epsilon_0 * me))
kp = np.sqrt(1 + x)
level = alpha * ((N + 1) * log_pair(kp, k)[0] + N * log_pair(K2, kp)[0]) / kp
print(f"Neglected effects, at E = {x*ELO*1e3:.1f} meV where E enters:")
print(f"double absorption, squared terms only (interference in the two-phonon cut is larger): {double*ps:.3f} 1/ps")
print(f"acoustic inputs: {Xi:.0f} eV, {cl/1e9:.0f} GPa; rate {acoustic:.3f} 1/ps")
print(f"nonparabolicity parameter times E, about half the mass change (gap {gap} eV): {100*nonpar:.2f} %")
print(f"polaron mass shift alpha/6 (band bottom at zero temperature; much larger at E): {100*alpha/6:.2f} %")
print(f"electron density assumed: {dens*1e-6:.1e} cm^-3")
print(f"degeneracy, density / band-edge density: {100*dens/Nc:.2f} %")
print(f"screening, (plasma/LO frequency)^2: {100*(plasma/omega)**2:.2f} %")
print(f"intermediate level width / LO energy: {100*level:.2f} %")
print("done: every assertion held")
```

Printed output:

```
mass 0.067 m_e; LO energy 36.0 meV; T 300 K
dielectric constants: high-freq 10.9, static 12.9
Froehlich alpha = 0.0716; occupation N = 0.3306
LO angular frequency = 54.69 rad/ps; kT = 25.85 meV
Total rates in 1/ps (1ph = one-phonon absorption):
E(meV)   1ph      V       R       X     V+R+X
  3.6   2.547   0.310   0.341  -0.698  -0.046
 10.8   2.474   0.293   0.274  -0.645  -0.078
 18.0   2.410   0.304   0.227  -0.611  -0.079
 25.2   2.354   0.346   0.193  -0.584  -0.044
 32.4   2.304   0.508   0.168  -0.560   0.116
 34.2   2.293   0.671   0.162  -0.554   0.280
Momentum relaxation in 1/ps; w = cloud weight:
E(meV)  sequential  off-shell  ratio(%)  w(%)
  3.6      2.443     -0.045     -1.85    5.02
 10.8      2.211     -0.070     -3.18    5.69
 18.0      2.033     -0.068     -3.33    6.73
 25.2      1.892     -0.038     -2.00    8.69
 32.4      1.776      0.093      5.25   15.06
 34.2      1.751      0.237     13.55   21.30
mobility, one-phonon only = 9702 cm2/Vs
  plus off-shell channel = 9631 cm2/Vs (-0.73 %)
  plus cloud depletion = 10285 cm2/Vs (+6.01 %)
low-energy limit (V+R+X)/k at k=0.05: -1.0100
threshold growth coefficient of V: 1.0001
4D integral / reduced integrals: 0.9999
Neglected effects, at E = 32.4 meV where E enters:
double absorption, squared terms only (interference in the two-phonon cut is larger): 0.000 1/ps
acoustic inputs: 7 eV, 140 GPa; rate 0.147 1/ps
nonparabolicity parameter times E, about half the mass change (gap 1.42 eV): 1.99 %
polaron mass shift alpha/6 (band bottom at zero temperature; much larger at E): 1.19 %
electron density assumed: 1.0e+16 cm^-3
degeneracy, density / band-edge density: 2.30 %
screening, (plasma/LO frequency)^2: 1.46 %
intermediate level width / LO energy: 15.53 %
done: every assertion held
```
